**Coincidence-cell search for GaN (0001) on diamond (001)**

The program lists supercells by Hermite normal form and computes the least misfit as $\eta=|\delta|/2+\kappa$. Here $\delta$ is the logarithm of the wafer-to-film cell area ratio, and $\kappa$ is half the logarithm of the ratio of the principal stretches. It asserts that the Hermite forms match all sublattices up to index 8, and that reduction returns the shortest independent vectors for index 12. The strain formula with its four candidate shapes is compared with singular values over many basis pairings for 400 random lattice pairs, 320 of which lie below the limit $\kappa<\tfrac14\ln3$. A separate vector search, which uses neither Hermite forms nor shape numbers, agrees on all 27 best strains below 12 % for wafer indices up to 30. Further assertions cover the absence of finer coincidences in the front cells, the rotation angle, and the elastic energy of the relaxed film. The output shows a front of nine cells, from 4.14 % misfit at 1.02 nm² to 0.18 % at 4.84 nm². It also shows that changing the GaN period by 0.0005 nm alters some members of the front, while 175 K of heating does not.

## Numerical verification

```python
"""Coincidence cells of two bonded crystals from Hermite normal forms.

Result under test: for a film sublattice (index n) and a wafer sublattice
(index m) the least misfit max|ln(singular value)| over all basis pairings is
    eta = |delta|/2 + kappa,   delta = ln(wafer cell area / film cell area),
    kappa = min asinh(|tA - t'| / (2 sqrt(Im tA Im t'))),
tA, tB: complex ratio (second/first vector) of the reduced bases, and t' runs
over tB, -1/tB, tB/(1+tB), tB/(1-tB), each shifted by the nearest integer.
This holds whenever the least kappa is below ln(3)/4.
Film: GaN (0001), hexagonal. Wafer: diamond (001), square. Twist is free.
"""
from functools import lru_cache
from math import atanh, ceil, floor, log, sqrt
import numpy as np
from scipy.optimize import minimize_scalar

# rough typical material values
A_GAN = 0.319                    # nm, GaN basal lattice constant
A0_DIA = 0.357                   # nm, diamond cubic lattice constant
A_DIA = A0_DIA / sqrt(2)         # nm, period of the (001) surface lattice
C11, C12, C13, C33 = 390.0, 145.0, 106.0, 398.0   # GPa, GaN
EXP_GAN, EXP_DIA = 5e-6, 2e-6    # 1/K, mean thermal expansion
HEATING = 175.0                  # K, from bonding to use
BOND_ENERGY = 1.0                # J/m2
TWIST_ERROR = 0.1                # degree
M_MAX, CAP = 100, 0.05           # largest wafer index, largest strain
M_TEST, CAP_TEST = 30, 0.12      # the same for the direct vector search
KAPPA_LIMIT = log(3) / 4
HEX, SQUARE = 1, 0               # twice the dot product of the unit vectors
SECOND = {HEX: complex(0.5, sqrt(3) / 2), SQUARE: 1j}


def hermite_forms(n):
    for a in range(1, n + 1):
        if n % a == 0:
            for b in range(n // a):
                yield ((a, b), (0, n // a))


def dot2(u, v, kind):
    return (2 * u[0] * v[0] + 2 * u[1] * v[1]
            + kind * (u[0] * v[1] + u[1] * v[0]))


def norm(u, kind):
    return dot2(u, u, kind) // 2


def reduce_basis(rows, kind):
    """Exact Gauss reduction that keeps the handedness."""
    u, v = rows
    while True:
        p = norm(u, kind)
        k = -((p - dot2(u, v, kind)) // (2 * p))
        v = (v[0] - k * u[0], v[1] - k * u[1])
        q, r = dot2(u, v, kind), norm(v, kind)
        if r < p or (r == p and q < 0):
            u, v = v, (-u[0], -u[1])
            continue
        return u, v, (p, q, r)


@lru_cache(None)
def shape_classes(n, kind):
    """Reduced form -> list of (Hermite form, reduced vectors)."""
    classes = {}
    for h in hermite_forms(n):
        u, v, form = reduce_basis(h, kind)
        classes.setdefault(form, []).append((h, u, v))
    return classes


def shape_number(form):
    p, q, r = form
    return complex(q, sqrt(4 * p * r - q * q)) / (2 * p)


def direct_kappa(ta, tb):
    return np.arcsinh(abs(ta - tb) / (2 * np.sqrt(ta.imag * tb.imag)))


def full_kappa(ta, tb):
    best = np.inf
    for t in (tb, -1 / tb, tb / (1 + tb), tb / (1 - tb)):
        shift = np.rint((ta - t).real)
        best = np.minimum(best, direct_kappa(ta, t + shift))
    return best


@lru_cache(None)
def kappa_table(n, m, full=True):
    ta = np.array([shape_number(f) for f in shape_classes(n, HEX)])
    tb = np.array([shape_number(f) for f in shape_classes(m, SQUARE)])
    rule = full_kappa if full else direct_kappa
    return rule(ta[:, None], tb[None, :])


def area_log(n, m, a_gan, a_dia):
    return log(m * a_dia**2 / (n * a_gan**2 * sqrt(3) / 2))


def allowed_pairs(m, a_gan, a_dia, cap=CAP):
    for n in range(1, 2 * m + 2):
        delta = area_log(n, m, a_gan, a_dia)
        if abs(delta) / 2 <= cap:
            yield n, delta


def search(a_gan, a_dia, full=True, m_max=M_MAX, cap=CAP):
    """Best cell for each wafer index, and the strict area-strain front."""
    best, front, lowest = {}, [], cap
    for m in range(1, m_max + 1):
        for n, delta in allowed_pairs(m, a_gan, a_dia, cap):
            table = kappa_table(n, m, full)
            i, j = np.unravel_index(np.argmin(table), table.shape)
            eta = abs(delta) / 2 + table[i, j]
            if m not in best or eta < best[m][0]:
                best[m] = (eta, n, int(i), int(j))
        if m in best and best[m][0] < lowest - 1e-9:
            lowest = best[m][0]
            front.append(m)
    return best, front


def affine(a, c):
    """F(z) = alpha z + beta conj(z) taking a[0], a[1] to c[0], c[1]."""
    den = a[0] * a[1].conjugate() - a[1] * a[0].conjugate()
    alpha = (c[0] * a[1].conjugate() - c[1] * a[0].conjugate()) / den
    beta = (a[0] * c[1] - a[1] * c[0]) / den
    return alpha, beta


def placements(a, b):
    """All least-strain pairings: (kappa, matched wafer basis, alpha, beta)."""
    found = []
    for s, t, u, v in ((1, 0, 0, 1), (0, 1, -1, 0), (1, 1, 0, 1), (1, -1, 0, 1)):
        c1, c2 = s * b[0] + t * b[1], u * b[0] + v * b[1]
        x = (a[1] / a[0] - c2 / c1).real
        for k in {floor(x), ceil(x)}:
            c = (c1, c2 + k * c1)
            alpha, beta = affine(a, c)
            found.append((atanh(abs(beta) / abs(alpha)), c, alpha, beta))
    least = min(f[0] for f in found)
    return [f for f in found if f[0] < least + 1e-9]


def to_plane(vectors, kind, scale):
    return tuple(scale * (x + y * SECOND[kind]) for x, y in vectors)


def matrix_of(alpha, beta):
    one, im = alpha + beta, 1j * (alpha - beta)
    return np.array([[one.real, im.real], [one.imag, im.imag]])


# --- test: Hermite forms give every sublattice exactly once ---------------
for n in range(1, 9):
    def span(u, v):
        return frozenset(((i * u[0] + j * v[0]) % n, (i * u[1] + j * v[1]) % n)
                         for i in range(n) for j in range(n))
    cells = [(x, y) for x in range(n) for y in range(n)]
    subgroups = {g for g in (span(u, v) for u in cells for v in cells)
                 if len(g) == n}
    forms = list(hermite_forms(n))
    assert {span(*h) for h in forms} == subgroups
    assert len(forms) == len(subgroups)
    assert len(forms) == sum(d for d in range(1, n + 1) if n % d == 0)

# --- test: reduction returns the two shortest independent vectors ---------
for kind in (HEX, SQUARE):
    for h in hermite_forms(12):
        u, v, (p, q, r) = reduce_basis(h, kind)
        points = [(i * h[0][0], i * h[0][1] + j * h[1][1])
                  for i in range(-14, 15) for j in range(-14, 15) if i or j]
        assert min(norm(w, kind) for w in points) == p
        assert min(norm(w, kind) for w in points
                   if u[0] * w[1] != u[1] * w[0]) == r

# --- test: strain formula and four candidates against singular values -----
rng = np.random.default_rng(5)
span7 = range(-3, 4)
unimodular = np.array([[[a, b], [c, d]] for a in span7 for b in span7
                       for c in span7 for d in span7 if a * d - b * c == 1])


def random_shape():
    while True:
        t = complex(rng.uniform(-0.5, 0.5), rng.uniform(0.86, 2.5))
        if abs(t) >= 1:
            return t


below_limit = 0
for trial in range(400):
    ta, tb, scale = random_shape(), random_shape(), rng.uniform(0.8, 1.25)
    mat_a = np.array([[1, ta.real], [0, ta.imag]])
    mat_b = scale * np.array([[1, tb.real], [0, tb.imag]])
    sv = np.linalg.svd(mat_b @ unimodular @ np.linalg.inv(mat_a),
                       compute_uv=False)
    eta_brute = np.abs(np.log(sv)).max(axis=1).min()
    area_part = abs(log(np.linalg.det(mat_b) / np.linalg.det(mat_a))) / 2
    kappa = float(full_kappa(ta, tb))
    if eta_brute - area_part < KAPPA_LIMIT:
        below_limit += 1
        assert abs(area_part + kappa - eta_brute) < 1e-9
    else:
        assert kappa > KAPPA_LIMIT - 1e-9
assert below_limit > 50
edge_a, edge_b = complex(0.499, 1.2), complex(-0.499, 1.2)
edge_direct = float(direct_kappa(edge_a, edge_b))
edge_full = float(full_kappa(edge_a, edge_b))
assert edge_full < 0.01 < edge_direct

# --- main search ----------------------------------------------------------
best, front = search(A_GAN, A_DIA)
best_direct, front_direct = search(A_GAN, A_DIA, full=False)

# --- test: direct search over vectors, without Hermite forms or shapes ----
# Turning either lattice by its own symmetry leaves the strain unchanged, so
# the first wafer vector stays in one quadrant, the first film vector in 60 deg.
grid = np.array([(x, y) for x in range(-37, 38) for y in range(-37, 38)
                 if x or y])
gan = A_GAN * np.column_stack((grid[:, 0] + 0.5 * grid[:, 1],
                               sqrt(3) / 2 * grid[:, 1]))
log_len = np.log(np.hypot(gan[:, 0], gan[:, 1]))
sector = (grid[:, 0] > 0) & (grid[:, 1] >= 0)
vector_best = np.full(M_TEST + 1, np.inf)
length2 = (grid**2).sum(axis=1)
for c1 in grid[sector & (length2 <= 1.16 * M_TEST)]:
    dets = c1[0] * grid[:, 1] - c1[1] * grid[:, 0]
    size1 = int(c1 @ c1)
    ok = ((dets >= 1) & (dets <= M_TEST) & (length2 >= size1)
          & (2 * np.abs(grid @ c1) <= size1))
    target = log(A_DIA * sqrt(size1))
    near1 = gan[sector & (np.abs(log_len - target) <= CAP_TEST + 1e-9)]
    for c2, m in zip(grid[ok], dets[ok]):
        target = log(A_DIA * sqrt(int(c2 @ c2)))
        near2 = gan[np.abs(log_len - target) <= CAP_TEST + 1e-9]
        if len(near1) == 0 or len(near2) == 0:
            continue
        film = np.empty((len(near1), len(near2), 2, 2))
        film[..., 0] = near1[:, None, :]
        film[..., 1] = near2[None, :, :]
        film = film.reshape(-1, 2, 2)
        film = film[np.linalg.det(film) > 1e-6]
        if len(film) == 0:
            continue
        wafer = A_DIA * np.column_stack((c1, c2))
        sv = np.linalg.svd(wafer @ np.linalg.inv(film), compute_uv=False)
        eta = np.abs(np.log(sv)).max(axis=1).min()
        vector_best[m] = min(vector_best[m], eta)
wide_best = search(A_GAN, A_DIA, m_max=M_TEST, cap=CAP_TEST)[0]
agree = 0
for m in range(1, M_TEST + 1):
    from_forms = wide_best[m][0] if m in wide_best else np.inf
    if min(from_forms, vector_best[m]) <= CAP_TEST:
        assert abs(from_forms - vector_best[m]) < 1e-9
        agree += 1
assert agree > 0
agree_cap = int((vector_best <= CAP).sum())

# --- front cells: strain parts, twists, coincidence and polar tests -------
rows = []
for m in front:
    eta, n, i, j = best[m]
    film_form = list(shape_classes(n, HEX))[i]
    wafer_form = list(shape_classes(m, SQUARE))[j]
    delta = area_log(n, m, A_GAN, A_DIA)
    twists, first = set(), None
    for hf, uf, vf in shape_classes(n, HEX)[film_form]:
        a = to_plane((uf, vf), HEX, A_GAN)
        for hw, uw, vw in shape_classes(m, SQUARE)[wafer_form]:
            b = to_plane((uw, vw), SQUARE, A_DIA)
            for kappa, c, alpha, beta in placements(a, b):
                assert abs(abs(delta) / 2 + kappa - eta) < 1e-8
                turn = np.degrees(np.angle(alpha)) % 30
                twists.add(abs(round(float(min(turn, 30 - turn)), 2)))
                if first is None:
                    first = dict(hf=hf, hw=hw, film=(uf, vf), wafer=(uw, vw),
                                 a=a, c=c, alpha=alpha, beta=beta,
                                 kappa=kappa)
    F = matrix_of(first["alpha"], first["beta"])
    left, sv, right = np.linalg.svd(F)
    assert abs(np.abs(np.log(sv)).max() - eta) < 1e-8
    rot = left @ right
    assert abs(np.exp(1j * np.angle(first["alpha"]))
               - complex(rot[0, 0], rot[1, 0])) < 1e-8
    # strained film points on wafer points must all be corners of the cell
    z = (gan @ F.T) @ np.array([1, 1j])
    site = z / A_DIA
    hit = np.hypot(site.real - np.rint(site.real),
                   site.imag - np.rint(site.imag)) < 1e-6
    c1, c2 = first["c"]
    area = (c1.conjugate() * c2).imag
    assert abs(area - m * A_DIA**2) < 1e-9
    x = -(np.conj(c2) * z[hit]).imag / area
    y = (np.conj(c1) * z[hit]).imag / area
    assert hit.sum() > 0
    assert np.abs(x - np.rint(x)).max() < 1e-5
    assert np.abs(y - np.rint(y)).max() < 1e-5
    first.update(m=m, n=n, eta=eta, delta=delta, area=area, F=F,
                 twists=sorted(twists), film_form=film_form,
                 wafer_form=wafer_form)
    rows.append(first)

# --- elastic cost, tested by relaxing the film normal to the interface ----
Q11, Q12 = C11 - C13**2 / C33, C12 - C13**2 / C33


def film_energy(delta, kappa):
    return (Q11 + Q12) * (delta / 2)**2 + (Q11 - Q12) * kappa**2


for delta, kappa, angle in ((0.02, 0.01, 0.3), (-0.03, 0.02, 1.1)):
    exx = delta / 2 + kappa * np.cos(2 * angle)
    eyy = delta / 2 - kappa * np.cos(2 * angle)
    exy = kappa * np.sin(2 * angle)

    def energy(ezz):
        return (0.5 * C11 * (exx**2 + eyy**2) + C12 * exx * eyy
                + (C11 - C12) * exy**2 + C13 * ezz * (exx + eyy)
                + 0.5 * C33 * ezz**2)
    relaxed = minimize_scalar(energy, bracket=(-0.05, 0.05)).fun
    assert abs(relaxed - film_energy(delta, kappa)) < 1e-8

pick = ([r for r in rows if r["eta"] < 0.01] or rows[-1:])[0]
w = film_energy(pick["delta"], pick["kappa"])
stress = ((Q11 + Q12) * abs(pick["delta"]) / 2
          + (Q11 - Q12) * pick["kappa"])

# --- neglected effects ----------------------------------------------------
grow_gan, grow_dia = 1 + EXP_GAN * HEATING, 1 + EXP_DIA * HEATING
hot_delta = area_log(pick["n"], pick["m"], A_GAN * grow_gan, A_DIA * grow_dia)
hot_eta = abs(hot_delta) / 2 + pick["kappa"]
hot_sv = np.linalg.svd(pick["F"] * grow_dia / grow_gan, compute_uv=False)
assert abs(np.abs(np.log(hot_sv)).max() - hot_eta) < 1e-8
assert abs(hot_eta - pick["eta"]) <= log(grow_gan / grow_dia) + 1e-12
front_hot = search(A_GAN * grow_gan, A_DIA * grow_dia)[1]
front_up = search(A_GAN + 0.0005, A_DIA)[1]
front_down = search(A_GAN - 0.0005, A_DIA)[1]

good_full = good_direct = 0
for m in range(1, M_MAX + 1):
    for n, delta in allowed_pairs(m, A_GAN, A_DIA):
        room = 0.01 - abs(delta) / 2
        good_full += int((kappa_table(n, m) <= room).sum())
        good_direct += int((kappa_table(n, m, False) <= room).sum())
assert good_direct <= good_full

# --- output ---------------------------------------------------------------
print(f"GaN period {A_GAN} nm, diamond cubic constant {A0_DIA} nm")
print(f"diamond (001) surface period {A_DIA:.5f} nm")
print(f"primitive areas: GaN {A_GAN**2 * sqrt(3) / 2:.5f} nm2,"
      f" diamond {A_DIA**2:.5f} nm2")
print(f"search: wafer index up to {M_MAX}, strain up to {100 * CAP:.0f} %")
print("number of Hermite forms, n=1..8:",
      [len(list(hermite_forms(n))) for n in range(1, 9)])
print("wafer Hermite forms in search:",
      sum(len(list(hermite_forms(m))) for m in range(1, M_MAX + 1)),
      " distinct reduced forms:",
      sum(len(shape_classes(m, SQUARE)) for m in range(1, M_MAX + 1)))
print(f"limit on kappa for four candidates: {KAPPA_LIMIT:.4f}")
print(f"random pairs below that limit: {below_limit} of 400")
print(f"edge case shapes {edge_a} and {edge_b}:")
print(f"  kappa direct {edge_direct:.4f}, four candidates {edge_full:.5f}")
print(f"vector search, wafer indices up to {M_TEST}: {agree} best strains"
      f" below {100 * CAP_TEST:.0f} % agree,")
print(f"  of these within {100 * CAP:.0f} %: {agree_cap}")
print(f"shape pairs with strain <= 1 %: {good_full},"
      f" seen by direct comparison: {good_direct}")
print("front (m diamond cells, n GaN cells; strains in %, twist in degrees, for one best shape pair only):")
for r in rows:
    d = best_direct[r["m"]][0]
    print(f" m={r['m']} n={r['n']} area={r['area']:.4f} nm2"
          f" eta={100 * r['eta']:.3f} delta/2={50 * r['delta']:.3f}"
          f" kappa={100 * r['kappa']:.3f} direct={100 * d:.3f}"
          f" twist={r['twists']}")
print("front indices m by direct comparison:", front_direct)
print(f"chosen cell: m={pick['m']}, n={pick['n']}")
print(" Hermite forms: GaN", pick["hf"], " diamond", pick["hw"])
print(" reduced vectors: GaN", pick["film"], " diamond", pick["wafer"])
print(" forms (p,q,r): GaN", pick["film_form"], " diamond", pick["wafer_form"])
print(f" shapes: GaN {shape_number(pick['film_form']):.5f},"
      f" diamond {shape_number(pick['wafer_form']):.5f}")
matched = [(round(v.real / A_DIA), round(v.imag / A_DIA)) for v in pick["c"]]
print(" diamond vectors matched to the GaN vectors:", matched)
for label, pair in (("GaN", pick["a"]), ("diamond", pick["c"])):
    corner = np.degrees(np.angle(pair[1] / pair[0]))
    print(f" {label} edges {abs(pair[0]):.4f}, {abs(pair[1]):.4f} nm,"
          f" angle {corner:.3f} deg")
print(f" rotation of this GaN cell {np.degrees(np.angle(pick['alpha'])):.3f} deg")
stretch = np.linalg.svd(pick["F"], compute_uv=False)
print(f" principal stretches of GaN {stretch[0]:.5f}, {stretch[1]:.5f}")
print(f"GaN constants C11,C12,C13,C33: {C11}, {C12}, {C13}, {C33} GPa")
print(f"film constants Q11 {Q11:.1f} GPa, Q12 {Q12:.1f} GPa")
print(f"largest film stress {stress:.3f} GPa, energy {1000 * w:.3f} MJ/m3")
print(f"film thickness storing {BOND_ENERGY} J/m2: {BOND_ENERGY / w:.1f} nm")
print(f"energy stored in a 1000 nm film: {1000 * w:.2f} J/m2")
print(f"expansion: GaN {EXP_GAN:.0e}, diamond {EXP_DIA:.0e} 1/K,"
      f" heating {HEATING:.0f} K")
print(f"thermal change of misfit {100 * log(grow_gan / grow_dia):.4f} %,"
      f" chosen cell hot: {100 * hot_eta:.3f} %")
print(f"rounding of GaN constant (0.0005 nm): {100 * 0.0005 / A_GAN:.3f} %")
print("front indices m, nominal:", front)
print("  hot:", front_hot)
print("  GaN +0.0005 nm:", front_up)
print("  GaN -0.0005 nm:", front_down)
print(f"unstrained film slips by the length of one diamond period in"
      f" {A_DIA / pick['eta']:.1f} nm")
print(f"twist error {TWIST_ERROR} deg slips one period in"
      f" {A_DIA / np.radians(TWIST_ERROR):.0f} nm")
print("no test failed")
```

It prints:

```
GaN period 0.319 nm, diamond cubic constant 0.357 nm
diamond (001) surface period 0.25244 nm
primitive areas: GaN 0.08813 nm2, diamond 0.06372 nm2
search: wafer index up to 100, strain up to 5 %
number of Hermite forms, n=1..8: [1, 3, 4, 7, 6, 12, 8, 15]
wafer Hermite forms in search: 8299  distinct reduced forms: 3961
limit on kappa for four candidates: 0.2747
random pairs below that limit: 320 of 400
edge case shapes (0.499+1.2j) and (-0.499+1.2j):
  kappa direct 0.4047, four candidates 0.00083
vector search, wafer indices up to 30: 27 best strains below 12 % agree,
  of these within 5 %: 15
shape pairs with strain <= 1 %: 73, seen by direct comparison: 72
front (m diamond cells, n GaN cells; strains in %, twist in degrees, for one best shape pair only):
 m=16 n=11 area=1.0196 nm2 eta=4.139 delta/2=2.524 kappa=1.615 direct=4.139 twist=[4.33]
 m=20 n=14 area=1.2745 nm2 eta=2.138 delta/2=1.623 kappa=0.515 direct=2.138 twist=[3.43]
 m=22 n=16 area=1.4019 nm2 eta=1.903 delta/2=-0.288 kappa=1.615 direct=1.903 twist=[10.67]
 m=28 n=20 area=1.7843 nm2 eta=1.128 delta/2=0.613 kappa=0.515 direct=1.128 twist=[11.57]
 m=48 n=35 area=3.0588 nm2 eta=0.934 delta/2=-0.418 kappa=0.515 direct=0.934 twist=[11.57]
 m=50 n=36 area=3.1862 nm2 eta=0.918 delta/2=0.214 kappa=0.703 direct=0.918 twist=[11.17]
 m=54 n=39 area=3.4411 nm2 eta=0.703 delta/2=0.060 kappa=0.642 direct=0.703 twist=[11.93]
 m=72 n=52 area=4.5882 nm2 eta=0.455 delta/2=0.060 kappa=0.394 direct=0.455 twist=[14.16]
 m=76 n=55 area=4.8431 nm2 eta=0.179 delta/2=-0.041 kappa=0.138 direct=0.179 twist=[11.57]
front indices m by direct comparison: [16, 20, 22, 28, 48, 50, 54, 72, 76]
chosen cell: m=48, n=35
 Hermite forms: GaN ((1, 7), (0, 35))  diamond ((1, 21), (0, 48))
 reduced vectors: GaN ((-5, 0), (4, -7))  diamond ((-2, 6), (-7, -3))
 forms (p,q,r): GaN (25, -5, 37)  diamond (40, -8, 58)
 shapes: GaN -0.10000+1.21244j, diamond -0.10000+1.20000j
 diamond vectors matched to the GaN vectors: [(-2, 6), (-7, -3)]
 GaN edges 1.5950, 1.9404 nm, angle 94.715 deg
 diamond edges 1.5966, 1.9225 nm, angle 94.764 deg
 rotation of this GaN cell -71.565 deg
 principal stretches of GaN 1.00097, 0.99071
GaN constants C11,C12,C13,C33: 390.0, 145.0, 106.0, 398.0 GPa
film constants Q11 361.8 GPa, Q12 116.8 GPa
largest film stress 3.264 GPa, energy 14.879 MJ/m3
film thickness storing 1.0 J/m2: 67.2 nm
energy stored in a 1000 nm film: 14.88 J/m2
expansion: GaN 5e-06, diamond 2e-06 1/K, heating 175 K
thermal change of misfit 0.0525 %, chosen cell hot: 0.986 %
rounding of GaN constant (0.0005 nm): 0.157 %
front indices m, nominal: [16, 20, 22, 28, 48, 50, 54, 72, 76]
  hot: [16, 20, 22, 28, 48, 50, 54, 72, 76]
  GaN +0.0005 nm: [16, 20, 28, 50, 54, 57, 72, 75, 76]
  GaN -0.0005 nm: [16, 20, 22, 28, 33, 48, 72, 76]
unstrained film slips by the length of one diamond period in 27.0 nm
twist error 0.1 deg slips one period in 145 nm
no test failed
```
